# Partial structure factors of a binary glass: Faber–Ziman, Ashcroft–Langreth and Bhatia–Thornton forms

## 1. Premises and conventions

A macroscopic sample of volume $V$ contains $N$ atoms, $N_1$ of species 1 and $N_2$ of species 2. The concentrations are $c_i=N_i/N$, so $c_1+c_2=1$, and both are nonzero. The number density is $\rho_0=N/V$. The derivation uses four premises.

1. Scattering is single and static, with scattering vector $\mathbf Q$ of magnitude $Q$.
2. All atoms of species $i$ scatter with the same real amplitude $b_i$. For neutrons, $b_i$ is the coherent scattering length and the intensity below is the coherent part. For X-rays, $b_i$ is the form factor $f_i(Q)$ of a spherical atom, in units of the amplitude scattered by one free electron.
3. The glass is statistically homogeneous and isotropic. Angle brackets around products of density amplitudes denote the average over its configurations.
4. $Q\neq0$ is held fixed while $N\to\infty$ at constant $\rho_0$ and $c_i$, and pair correlations decay fast enough for the integrals below to converge.

The density amplitude of species $i$ is

$$\rho_i=\sum_{a\in i}e^{-i\mathbf Q\cdot\mathbf r_a},$$

and the intensity per atom is

$$I(Q)=\frac1N\left\langle\left|b_1\rho_1+b_2\rho_2\right|^2\right\rangle=\sum_{i,j}b_ib_jM_{ij},\qquad M_{ij}=\frac1N\langle\rho_i\rho_j^*\rangle. \tag{1}$$

## 2. Faber–Ziman partials

The pair distribution function $g_{ij}(r)$ is defined by the mean number of ordered pairs of distinct atoms, the first of species $i$ and the second of species $j$, whose separation lies in $d^3r$. This number is $N c_ic_j\rho_0\,g_{ij}(r)\,d^3r$.

In $\langle\rho_i\rho_j^*\rangle$ the terms that pair an atom with itself occur for $i=j$ and contribute $N_i$. The remaining terms are a sum over distinct pairs. Hence

$$M_{ij}=c_i\delta_{ij}+c_ic_j\rho_0\int g_{ij}(r)\,e^{-i\mathbf Q\cdot\mathbf r}\,d^3r .$$

Write $g_{ij}=1+(g_{ij}-1)$. The constant 1 transforms into $(2\pi)^3\delta(\mathbf Q)$, which vanishes for $Q\ne0$. With the Faber–Ziman (FZ) partial defined as

$$S_{ij}(Q)=1+\rho_0\int\left[g_{ij}(r)-1\right]e^{-i\mathbf Q\cdot\mathbf r}\,d^3r,$$

the correlation matrix becomes

$$M_{ij}=c_i\delta_{ij}+c_ic_j\,(S_{ij}-1). \tag{2}$$

For the angular integral, let $w$ be the cosine of the angle between $\mathbf Q$ and $\mathbf r$. Then $d^3r$ becomes $2\pi r^2\,dr\,dw$, and

$$2\pi r^2\int_{-1}^{1}e^{-iQrw}\,dw=4\pi r^2\,\frac{\sin Qr}{Qr},$$

so that

$$S_{ij}(Q)=1+4\pi\rho_0\int_0^\infty r^2\left[g_{ij}(r)-1\right]\frac{\sin Qr}{Qr}\,dr .$$

The partials are therefore real. Since $g_{12}=g_{21}$, they are also symmetric in $i$ and $j$. Below, $S_{ij}$ without a superscript denotes the FZ partial.

Inserting (2) into (1), with $\langle b\rangle=c_1b_1+c_2b_2$ and $\langle b^2\rangle=c_1b_1^2+c_2b_2^2$, gives

$$I=\langle b^2\rangle+\sum_{i,j}c_ic_jb_ib_j\,(S_{ij}-1). \tag{3}$$

## 3. Ashcroft–Langreth partials

The Ashcroft–Langreth (AL) partials normalise each amplitude by the square root of its own number of atoms:

$$S^{\rm AL}_{ij}=\frac{\langle\rho_i\rho_j^*\rangle}{\sqrt{N_iN_j}}=\frac{M_{ij}}{\sqrt{c_ic_j}} .$$

Division of (2) by $\sqrt{c_ic_j}$ leaves $\delta_{ij}$ in the first term, because that term is nonzero for $i=j$, where $\sqrt{c_ic_j}=c_i$. Thus

$$S^{\rm AL}_{ij}=\delta_{ij}+\sqrt{c_ic_j}\,(S_{ij}-1),\qquad S_{ij}=1+\frac{S^{\rm AL}_{ij}-\delta_{ij}}{\sqrt{c_ic_j}} . \tag{4}$$

## 4. Bhatia–Thornton partials

The Bhatia–Thornton (BT) partials use the amplitudes of total number and of concentration,

$$\rho_N=\rho_1+\rho_2,\qquad \rho_C=c_2\rho_1-c_1\rho_2 , \tag{5}$$

and are defined by

$$S_{NN}=\frac{\langle|\rho_N|^2\rangle}{N},\qquad S_{CC}=\frac{\langle|\rho_C|^2\rangle}{N},\qquad S_{NC}=\frac{\langle\rho_N\rho_C^*\rangle}{N}.$$

Each follows from (2) by expanding the products.

**Number–number.** Here $S_{NN}=M_{11}+M_{22}+2M_{12}$, which is $c_1+c_2+\sum_{i,j}c_ic_j(S_{ij}-1)$. Since $\sum_{i,j}c_ic_j=1$, the constants combine to zero:

$$S_{NN}=c_1^2S_{11}+c_2^2S_{22}+2c_1c_2S_{12}. \tag{6}$$

**Concentration–concentration.** Here $S_{CC}=c_2^2M_{11}+c_1^2M_{22}-2c_1c_2M_{12}$. The self terms give $c_2^2c_1+c_1^2c_2=c_1c_2$. The pair terms give $c_1^2c_2^2\left[(S_{11}-1)+(S_{22}-1)-2(S_{12}-1)\right]$, in which the constants cancel:

$$S_{CC}=c_1c_2\left[1+c_1c_2\,(S_{11}+S_{22}-2S_{12})\right]. \tag{7}$$

**Number–concentration.** Here $S_{NC}=c_2M_{11}-c_1M_{22}+(c_2-c_1)M_{12}$. The self terms $c_2c_1-c_1c_2$ cancel. The pair terms are $c_1c_2\left[c_1(S_{11}-1)-c_2(S_{22}-1)+(c_2-c_1)(S_{12}-1)\right]$, in which the constants again cancel:

$$S_{NC}=c_1c_2\left[c_1(S_{11}-S_{12})-c_2(S_{22}-S_{12})\right]. \tag{8}$$

**Inverse relations.** Solving (5) with $c_1+c_2=1$ gives

$$\rho_1=c_1\rho_N+\rho_C,\qquad \rho_2=c_2\rho_N-\rho_C. \tag{9}$$

Forming $M_{ij}$ from (9), equating it to (2), and using $c_i-c_i^2=c_1c_2$ yields

$$S_{11}=\frac{c_1^2S_{NN}+2c_1S_{NC}+S_{CC}-c_1c_2}{c_1^2},$$

$$S_{22}=\frac{c_2^2S_{NN}-2c_2S_{NC}+S_{CC}-c_1c_2}{c_2^2},$$

$$S_{12}=1+\frac{c_1c_2S_{NN}+(c_2-c_1)S_{NC}-S_{CC}}{c_1c_2}.$$

## 5. Intensity in Bhatia–Thornton form

By (9), the scattered amplitude is

$$b_1\rho_1+b_2\rho_2=(c_1b_1+c_2b_2)\,\rho_N+(b_1-b_2)\,\rho_C=\langle b\rangle\rho_N+\Delta b\,\rho_C,\qquad \Delta b=b_1-b_2 .$$

Its mean squared modulus, divided by $N$, is

$$I=\langle b\rangle^2S_{NN}+(\Delta b)^2S_{CC}+2\langle b\rangle\,\Delta b\,S_{NC}. \tag{10}$$

If all $S_{ij}=1$, then (6)–(8) give $S_{NN}=1$, $S_{CC}=c_1c_2$ and $S_{NC}=0$. Equation (10) then reduces to $\langle b\rangle^2+c_1c_2(\Delta b)^2=\langle b^2\rangle$, in agreement with (3).

## 6. The inequality

For any real $u$ and $v$,

$$u^2S_{NN}+2uv\,S_{NC}+v^2S_{CC}=\frac1N\left\langle|u\rho_N+v\rho_C|^2\right\rangle\ge0 .$$

If $S_{NN}>0$, the choice $u=-S_{NC}$, $v=S_{NN}$ turns the left side into $S_{NN}(S_{NN}S_{CC}-S_{NC}^2)$, and division by $S_{NN}$ gives

$$S_{NN}S_{CC}\ge S_{NC}^2 . \tag{11}$$

If $S_{NN}=0$, the choice $v=1$ leaves $2uS_{NC}+S_{CC}\ge0$ for every real $u$. This forces $S_{NC}=0$, and (11) holds as an equality.

The transformation (5) has determinant $-1$, and $M_{ij}=\sqrt{c_ic_j}\,S^{\rm AL}_{ij}$. Therefore

$$S_{NN}S_{CC}-S_{NC}^2=\det M=c_1c_2\left[S^{\rm AL}_{11}S^{\rm AL}_{22}-(S^{\rm AL}_{12})^2\right],$$

so (11) is equivalent to a non-negative determinant of the AL matrix.

## 7. Illustration: vitreous SiO₂ with neutrons and X-rays

Let species 1 be Si and species 2 be O, so $c_1=1/3$ and $c_2=2/3$. The example is a model glass of this stoichiometry at one fixed $Q$. All its input values are assumed:

- FZ partials $S_{11}=$ 2.4, $S_{22}=$ 1.2 and $S_{12}=$ 1.6;
- neutron scattering lengths $b_1=$ 4 fm and $b_2=$ 6 fm;
- X-ray form factors at this $Q$, $f_1=$ 12 and $f_2=$ 7.

Equation (4) gives $S^{\rm AL}_{11}=$ 1.47, $S^{\rm AL}_{22}=$ 1.13 and $S^{\rm AL}_{12}=$ 0.283. Equations (6)–(8) give $S_{NN}=$ 1.51, $S_{CC}=$ 0.242 and $S_{NC}=$ 0.119. The difference $S_{NN}S_{CC}-S_{NC}^2$ is 0.352, which is positive, as (11) permits.

The terms of (10) are as follows, with $b_i$ replaced by $f_i$ for X-rays.

| Quantity | Neutrons | X-rays (electron units) |
|---|---|---|
| $\langle b\rangle$ | 5.33 fm | 8.67 |
| $\Delta b$ | −2.00 fm | 5.00 |
| $\langle b\rangle^2S_{NN}$ | 43.0 fm² | 114 |
| $(\Delta b)^2S_{CC}$ | 0.968 fm² | 6.05 |
| $2\langle b\rangle\,\Delta b\,S_{NC}$ | −2.53 fm² | 10.3 |
| $I$ | 41.4 fm² | 130 |
| $I/\langle b\rangle^2$ | 1.46 | 1.73 |

Division of (10) by $\langle b\rangle^2$, with $t=\Delta b/\langle b\rangle$, gives

$$\frac{I}{\langle b\rangle^2}=S_{NN}+t\,(2S_{NC}+t\,S_{CC}).$$

In the model $S_{NC}>0$. For X-rays $t=$ 0.577 is positive, so the normalised intensity exceeds $S_{NN}$. For neutrons $t=$ −0.375 is negative but greater than $-2S_{NC}/S_{CC}=$ −0.980, so the bracket remains positive and the normalised intensity lies below $S_{NN}$. The same model structure thus gives a normalised X-ray intensity 1.19 times the neutron one, and the number–concentration term enters the two intensities with opposite signs.